**Softening of a uniaxial film under a hard-axis field**

The program examines the small-amplitude frequency of a macrospin film, $\omega=\gamma B_k\sqrt{k_1k_2}$, with $k_1=s^2+h_x/s$ and $k_2=1+q+h_x/s$. Here $h_x$ is the easy-axis field in units of the anisotropy field $B_k$, $s$ is the sine of the moment's angle from the hard axis, and $q=\mu_0M_s/B_k$. It asserts agreement between these formulas and a numerical linearization of the equation of motion about energy minima, for 60 random in-plane fields and two values of $q$. It also asserts the lower bound $k_1\ge3(h_x/2)^{2/3}$ on the stable branch, the small-angle laws, the surviving zero under a 5° out-of-plane tilt, and the switching field of the metastable branch at 1°. Further assertions cover the overdamped window and bracket, to within 20%, a small-angle estimate of the misalignment that removes it. For rough Permalloy values the aligned frequency vanishes at 0.500 mT, while a 1° in-plane misalignment leaves a minimum of 0.239 GHz at 0.529 mT. The output also gives estimates for a stray field, a spread of easy axes and thermal motion of the uniform mode; these are model estimates, not measurements.

## Verification by program

```python
# RESULT UNDER TEST
# A macrospin film with easy axis x, hard axis y and normal z has the frequency
#   (omega/(gamma*Bk))^2 = k1*k2,  k1 = s^2 + hx/s,  k2 = 1 + q + hx/s,
# and on the stable branch k1 >= 3*(hx/2)^(2/3): an easy-axis field component
# hx keeps the frequency finite, while hx = 0, hy = 1 makes it vanish.
# Symbols: fields h in units of the anisotropy field Bk; q = mu0*Ms/Bk;
#   psi = in-plane angle of the moment from the hard axis; s = sin(psi);
#   delta = in-plane angle of the field from the hard axis; alpha = damping.
# Independent road: minimize the energy, then linearize the vector equation of
# motion numerically, with the effective field taken from energy differences.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar


def energy(m, h, q):
    return (-h[0]*m[0] - h[1]*m[1] - h[2]*m[2]
            - 0.5*m[0]**2 + 0.5*q*m[2]**2)


def effective_field(m, h, q):
    # central differences are exact for a quadratic energy at any step
    step = 0.5
    return np.array([-(energy(m + step*u, h, q) - energy(m - step*u, h, q))
                     / (2*step) for u in np.eye(3)])


def rate(m, h, q, alpha):
    torque = np.cross(m, effective_field(m, h, q))
    return -(torque + alpha*np.cross(m, torque))/(1 + alpha**2)


def jacobian(m, h, q, alpha=0.0):
    step = 1e-3
    cols = [(rate(m + step*u, h, q, alpha) - rate(m - step*u, h, q, alpha))
            / (2*step) for u in np.eye(3)]
    return np.array(cols).T


def omega_squared(m, h, q):
    # undamped eigenvalues are 0, +i*omega, -i*omega
    jac = jacobian(m, h, q)
    return -np.trace(jac @ jac)/2


def oscillation(m, h, q, alpha):
    return np.max(np.abs(np.linalg.eigvals(jacobian(m, h, q, alpha)).imag))


def in_plane(psi):
    return np.array([np.sin(psi), np.cos(psi), 0*psi])


def field(h, delta):
    return np.array([h*np.sin(delta), h*np.cos(delta), 0.0])


def local_minimum(h, low, high):
    return minimize_scalar(lambda p: energy(in_plane(p), h, 0.0),
                           bounds=(low, high), method="bounded",
                           options={"xatol": 1e-11}).x


circle = np.linspace(-np.pi, np.pi, 7201)


def global_minimum(h):
    start = circle[np.argmin(energy(in_plane(circle), h, 0.0))]
    return local_minimum(h, start - 0.01, start + 0.01)


def balance_angle(hx, hy):
    return brentq(lambda p: hy*np.sin(p) - hx*np.cos(p)
                  - np.sin(p)*np.cos(p), 0.0, np.pi/2, xtol=1e-15)


def stiffnesses(hx, hy, q):
    s = np.sin(balance_angle(hx, hy))
    return s**2 + hx/s, 1 + q + hx/s


def aligned_stiffnesses(h, q):
    return (1 - h**2, 1 + q) if h < 1 else (h - 1, h + q)


# Example: rough typical values for a Permalloy film
Bk = 0.5e-3            # T
mu0Ms = 1.0            # T
g_factor = 2.1
damping = 0.008
thickness = 20e-9      # m
exchange = 1.3e-11     # J/m
temperature = 300.0    # K
patch_side = 10e-6     # m
stray = 50e-6          # T
q = mu0Ms/Bk
Ms = mu0Ms/const.mu_0
muB = const.physical_constants["Bohr magneton"][0]
gamma_GHz = g_factor*muB/const.h*1e-9    # GHz/T
unit = gamma_GHz*Bk                      # GHz per reduced frequency
one_degree = np.radians(1.0)

# Frequency formula and lower bound for general in-plane fields
rng = np.random.default_rng(4)
for trial in range(60):
    hx, hy = rng.uniform(0.001, 0.5), rng.uniform(0.05, 2.0)
    h = np.array([hx, hy, 0.0])
    psi = global_minimum(h)
    assert 0 < psi < np.pi/2
    for ratio in (3.0, q):
        k1, k2 = stiffnesses(hx, hy, ratio)
        assert np.isclose(omega_squared(in_plane(psi), h, ratio),
                          k1*k2, rtol=1e-4)
    d = 1e-3
    curvature = (energy(in_plane(psi + d), h, q)
                 - 2*energy(in_plane(psi), h, q)
                 + energy(in_plane(psi - d), h, q))/d**2
    bound = 3*(hx/2)**(2/3)
    assert curvature > bound*(1 - 1e-4)
    # field at which the bound should be reached
    s = (hx/2)**(1/3)
    h = np.array([hx, np.sqrt(1 - s**2)*(1 + 2*s**2), 0.0])
    w2 = omega_squared(in_plane(global_minimum(h)), h, q)
    assert np.isclose(w2, bound*(1 + q + 2*s**2), rtol=1e-4)

# Exactly aligned field: two branches, zero between them, quartic energy
for h_size in (0.3, 0.8, 0.99, 1.2, 2.0):
    h = field(h_size, 0.0)
    k1, k2 = aligned_stiffnesses(h_size, q)
    assert np.isclose(omega_squared(in_plane(global_minimum(h)), h, q),
                      k1*k2, rtol=1e-4)
h = field(1.0, 0.0)
assert abs(omega_squared(in_plane(0.0), h, q))/(1 + q) < 1e-8
angles = np.linspace(-1, 1, 41)
rise = energy(in_plane(angles), h, q) - energy(in_plane(0.0), h, q)
assert np.allclose(rise, 0.5*(1 - np.cos(angles))**2, atol=1e-13)


# Small-angle laws, tested against the second derivative of the energy
def plane_curvature(h_size, delta):
    hx, hy, _ = field(h_size, delta)
    p = balance_angle(hx, hy)
    return hx*np.sin(p) + hy*np.cos(p) - np.cos(2*p)


for delta in (1e-3, 1e-4, 1e-5):
    small = delta**(2/3)
    best = minimize_scalar(lambda x: plane_curvature(1 + x*small, delta)/small,
                           bounds=(0.0, 3.0), method="bounded",
                           options={"xatol": 1e-9})
    assert abs(best.fun/(3/2**(2/3)) - 1) < 2*small
    assert abs(best.x/(0.75*2**(1/3)) - 1) < 4*small
    at_one = plane_curvature(1.0, delta)
    assert abs(at_one/(1.5*(2*delta)**(2/3)) - 1) < 2*small
    angle_one = balance_angle(np.sin(delta), np.cos(delta))
    assert abs(angle_one/(2*delta)**(1/3) - 1) < 2*small


# Tilt towards the film normal: the zero survives at a shifted field
def symmetric_omega_squared(h_size, tilt):
    h = np.array([0.0, h_size*np.cos(tilt), h_size*np.sin(tilt)])

    def torque_x(b):
        m = np.array([0.0, np.cos(b), np.sin(b)])
        return np.cross(m, effective_field(m, h, q))[0]

    b = brentq(torque_x, 0.0, tilt, xtol=1e-15)
    return omega_squared(np.array([0.0, np.cos(b), np.sin(b)]), h, q)


tilt = np.radians(5.0)
h_tilt_zero = brentq(symmetric_omega_squared, 0.9, 1.2, args=(tilt,))
h_tilt_formula = (np.cos(tilt)**2 + (np.sin(tilt)/(1 + q))**2)**-0.5
assert np.isclose(h_tilt_zero, h_tilt_formula, rtol=1e-7)

# Metastable branch: its minimum disappears on the astroid
left = np.linspace(-np.pi/2, 0, 200001)


def energy_slope(h_size):
    hx, hy, _ = field(h_size, one_degree)
    return hy*np.sin(left) - hx*np.cos(left) - 0.5*np.sin(2*left)


h_switch = brentq(lambda x: energy_slope(x).max(), 0.5, 1.0)
h_astroid = (np.sin(one_degree)**(2/3) + np.cos(one_degree)**(2/3))**-1.5
assert np.isclose(h_switch, h_astroid, rtol=1e-6)
metastable = []
for fraction in (0.90, 0.99, 0.9999):
    h = field(fraction*h_switch, one_degree)
    edge = left[np.argmax(energy_slope(fraction*h_switch))]
    psi = local_minimum(h, -np.pi/2, edge)
    s = np.sin(psi)
    w2 = omega_squared(in_plane(psi), h, q)
    assert np.isclose(w2, (s**2 + h[0]/s)*(1 + q + h[0]/s), rtol=1e-3)
    metastable.append((fraction, unit*np.sqrt(w2)))
assert metastable[0][1] > metastable[1][1] > metastable[2][1]


# Damping: free oscillation and the overdamped window
def damped_frequency(k1, k2, alpha):
    square = k1*k2 - alpha**2*(k1 - k2)**2/4
    return np.sqrt(max(square, 0.0))/(1 + alpha**2)


root_ratio = (np.sqrt(1 + damping**2) - 1)/damping
h_low = np.sqrt(1 - root_ratio**2*(1 + q))
h_high = (1 + root_ratio**2*q)/(1 - root_ratio**2)
for h_size, oscillates in ((h_low*0.999, True), (h_low*1.001, False),
                           (h_high*0.999, False), (h_high*1.001, True)):
    h = field(h_size, 0.0)
    w = oscillation(in_plane(global_minimum(h)), h, q, damping)
    assert (w > 0.1) if oscillates else (w < 1e-6)
delta_clear = 2*(root_ratio**2*(1 + q)/3)**1.5
for factor, never_overdamped in ((0.8, False), (1.2, True)):
    sweep = []
    for h_size in np.arange(0.95, 1.10, 0.0025):
        h = field(h_size, factor*delta_clear)
        sweep.append(oscillation(in_plane(global_minimum(h)), h, q, damping))
    assert (min(sweep) > 0.1) == never_overdamped


# Worked numbers
def frequency(h_size, delta):
    hx, hy, _ = field(h_size, delta)
    k1, k2 = stiffnesses(hx, hy, q)
    return unit*np.sqrt(k1*k2)


def sweep_minimum(delta):
    res = minimize_scalar(lambda x: frequency(x, delta), bounds=(0.9, 1.6),
                          method="bounded", options={"xatol": 1e-9})
    return res.x, res.fun


f_zero = unit*np.sqrt(1 + q)
h_min, f_min = sweep_minimum(one_degree)
h = field(h_min, one_degree)
k1_min, k2_min = stiffnesses(h[0], h[1], q)
psi_min = balance_angle(h[0], h[1])
f_damped = unit*damped_frequency(k1_min, k2_min, damping)
f_damped_direct = unit*oscillation(in_plane(global_minimum(h)), h, q, damping)
assert np.isclose(f_damped, f_damped_direct, rtol=1e-3)
decay_width = unit*damping*(k1_min + k2_min)/(1 + damping**2)
eigen = np.linalg.eigvals(jacobian(in_plane(psi_min), h, q, damping))
assert np.isclose(-unit*eigen.real.sum(), decay_width, rtol=1e-3)

k1_stray, k2_stray = stiffnesses(stray/Bk, 1.0, q)
f_stray = unit*np.sqrt(k1_stray*k2_stray)
spread = (np.arange(4000) + 0.5)/4000*6*one_degree
weight = np.exp(-0.5*(spread/one_degree)**2)
f_spread = np.sum(weight*[frequency(1.0, x) for x in spread])/weight.sum()
volume = patch_side**2*thickness
energy_ratio = Ms*Bk*volume/(const.k*temperature)
fine = np.linspace(-np.pi/2, np.pi/2, 200001)
boltzmann = np.exp(-energy_ratio*0.5*(1 - np.cos(fine))**2)
thermal_angle = np.sqrt(np.sum(boltzmann*fine**2)/boltzmann.sum())
healing = np.sqrt(2*exchange/(Ms*Bk*k1_min))

print(f"Anisotropy field Bk: {Bk*1e3:.3f} mT; mu0*Ms: {mu0Ms:.2f} T")
print(f"g factor: {g_factor:.2f}; damping alpha: {damping:.4f}")
print(f"Ratio q = mu0*Ms/Bk: {q:.0f}")
print(f"gamma/(2 pi): {gamma_GHz:.3f} GHz/T")
print(f"Frequency unit gamma*Bk/(2 pi): {unit*1e3:.3f} MHz")
print(f"Zero-field frequency f0: {f_zero:.4f} GHz")
print("Sweep: field (mT), f aligned (GHz), f at 1 degree (GHz)")
for h_size in (0.5, 0.8, 0.9, 1.0, 1.1, 1.2, 1.5, 2.0):
    ka, kb = aligned_stiffnesses(h_size, q)
    print(f"  {h_size*Bk*1e3:.3f}  {unit*np.sqrt(ka*kb):.4f}"
          f"  {frequency(h_size, one_degree):.4f}")
print("Minimum: angle (deg), field (mT), f (GHz), cube-root law (GHz)")
for degrees in (0.01, 0.1, 1.0, 2.0, 5.0):
    delta = np.radians(degrees)
    h_best, f_best = sweep_minimum(delta)
    law = f_zero*np.sqrt(3)*(delta/2)**(1/3)
    print(f"  {degrees:.2f}  {h_best*Bk*1e3:.4f}  {f_best:.4f}  {law:.4f}")
print("At the 1 degree minimum:")
print(f"  easy-axis field component: {h[0]*Bk*1e6:.2f} microtesla")
print(f"  moment angle from hard axis: {np.degrees(psi_min):.2f} deg")
print(f"  stiffness k1: {k1_min:.4f}; k2: {k2_min:.2f} (units of Bk)")
print(f"  lower bound on k1: {3*(h[0]/2)**(2/3):.4f} (units of Bk)")
print(f"  free oscillation with damping: {f_damped:.4f} GHz")
print(f"  full linewidth alpha*(k1+k2): {decay_width:.4f} GHz")
print(f"  exchange healing length: {healing*1e9:.0f} nm")
angle_at_Bk = balance_angle(np.sin(one_degree), np.cos(one_degree))
print(f"Moment angle at field Bk, 1 degree: {np.degrees(angle_at_Bk):.2f} deg")
print(f"5 degree out-of-plane tilt, zero at: {h_tilt_zero*Bk*1e3:.4f} mT")
print(f"Metastable switching field, 1 degree: {h_switch*Bk*1e3:.4f} mT")
print("Metastable branch: fraction of switching field, f (GHz)")
for fraction, value in metastable:
    print(f"  {fraction:.4f}  {value:.4f}")
print(f"Aligned overdamped window: {h_low*Bk*1e3:.4f} to "
      f"{h_high*Bk*1e3:.4f} mT")
print(f"Misalignment that removes it, small-angle estimate: {np.degrees(delta_clear):.3f} deg")
print(f"Stray easy-axis field: {stray*1e6:.0f} microtesla")
print(f"  f with hard-axis field Bk: {f_stray:.4f} GHz")
print(f"Mean f at Bk, 1 degree rms axis spread: {f_spread:.4f} GHz")
print(f"Patch: {patch_side*1e6:.0f} micrometre side, "
      f"{thickness*1e9:.0f} nm thick, {temperature:.0f} K")
print(f"  Ms*Bk*V/(kB*T): {energy_ratio:.3e}")
print(f"  thermal rms angle, aligned at Bk: {np.degrees(thermal_angle):.2f} deg")
print(f"Exchange stiffness: {exchange*1e12:.1f} pJ/m")
print("ALL CHECKS PASSED")
```

Printed output:

```
Anisotropy field Bk: 0.500 mT; mu0*Ms: 1.00 T
g factor: 2.10; damping alpha: 0.0080
Ratio q = mu0*Ms/Bk: 2000
gamma/(2 pi): 29.392 GHz/T
Frequency unit gamma*Bk/(2 pi): 14.696 MHz
Zero-field frequency f0: 0.6574 GHz
Sweep: field (mT), f aligned (GHz), f at 1 degree (GHz)
  0.250  0.5693  0.5750
  0.400  0.3944  0.4211
  0.450  0.2866  0.3428
  0.500  0.0000  0.2599
  0.550  0.2079  0.2487
  0.600  0.2940  0.3058
  0.750  0.4649  0.4670
  1.000  0.6576  0.6583
Minimum: angle (deg), field (mT), f (GHz), cube-root law (GHz)
  0.01  0.5015  0.0506  0.0505
  0.10  0.5067  0.1093  0.1088
  1.00  0.5291  0.2391  0.2344
  2.00  0.5430  0.3043  0.2954
  5.00  0.5626  0.4207  0.4009
At the 1 degree minimum:
  easy-axis field component: 9.23 microtesla
  moment angle from hard axis: 12.66 deg
  stiffness k1: 0.1323; k2: 2001.08 (units of Bk)
  lower bound on k1: 0.1320 (units of Bk)
  free oscillation with damping: 0.2082 GHz
  full linewidth alpha*(k1+k2): 0.2353 GHz
  exchange healing length: 703 nm
Moment angle at field Bk, 1 degree: 18.57 deg
5 degree out-of-plane tilt, zero at: 0.5019 mT
Metastable switching field, 1 degree: 0.4535 mT
Metastable branch: fraction of switching field, f (GHz)
  0.9000  0.3425
  0.9900  0.1695
  0.9999  0.0510
Aligned overdamped window: 0.4919 to 0.5160 mT
Misalignment that removes it, small-angle estimate: 0.126 deg
Stray easy-axis field: 50 microtesla
  f with hard-axis field Bk: 0.4531 GHz
Mean f at Bk, 1 degree rms axis spread: 0.2231 GHz
Patch: 10 micrometre side, 20 nm thick, 300 K
  Ms*Bk*V/(kB*T): 1.921e+05
  thermal rms angle, aligned at Bk: 2.68 deg
Exchange stiffness: 13.0 pJ/m
ALL CHECKS PASSED
```
